Why spin gratings can diffuse faster than density gratings

**Q.** I write two kinds of transient grating in an n-type GaAs quantum well. Beams with parallel linear polarizations give intensity fringes. Beams with crossed linear polarizations give uniform intensity with alternating helicity. The second grating washes out much sooner, yet I am watching electrons in both cases. What differs?

**A.** What has to move. Intensity fringes create extra electron-hole pairs in the bright stripes, and these stripes disappear only if electrons and holes both leave or recombine. Helicity fringes create the same number of pairs everywhere, provided the well absorbs the linear polarizations between the circular stripes equally, but alternate the electron spin. They disappear when spin-up and spin-down electrons change places, and no hole need move.

Let the doping density be n0 and the mean photoexcited hole density p, so that the mean electron density is n = n0 + p. I assume small modulations cos(qx), zero mean spin polarization, and hole spins that relax quickly.

**Q.** Electrons are mobile. Why don't they leave the bright stripes and let the holes follow later?

**A.** They would leave charge behind. If δn and δp are the modulations, the sheet charge e(δp − δn) produces a potential φ that falls off as exp(−q|z|) on both sides. The jump of the normal field gives 2εqφ = e(δp − δn). A hole in the plane therefore has the potential energy

U = V_q (δp − δn), V_q = e²/(2εq),

and an electron has −U. This field pulls the electrons back until δn ≈ δp. Individual electrons still wander quickly through the well; it is the modulation of their total density that is tied to the holes.

**Q.** Can you turn that into a diffusion constant?

**A.** We need the force F_i on a carrier of species i (spin up, spin down, holes), and its number current J_i = n_i v_i. Friction with the lattice is set by the mobility μ_i. Friction between species is proportional to both densities and to the velocity difference, k_ij n_i n_j (v_i − v_j) = k_ij (n_j J_i − n_i J_j). Force balance per unit area is then

n_i F_i = (e/μ_i) J_i + Σ_j k_ij (n_j J_i − n_i J_j).

I write k_ee for opposite electron spins and k_eh for electrons with holes.

The diffusive force comes from the chemical potential ζ. For one parabolic subband with density of states g = m/(πħ²), both spins included, integrating the Fermi function gives n = g k_BT ln(1 + exp(ζ/k_BT)). Solving for ζ and differentiating,

ζ = k_BT ln[exp(n/(g k_BT)) − 1]

ζ′ = dζ/dn = (1/g) / [1 − exp(−n/(g k_BT))].

I call ζ′ the stiffness, ζ_n′ for electrons and ζ_p′ for holes.

In the density grating both spins move together, so their mutual friction cancels when their equations are added:

n F_n = (e/μ_n) J_n + k_eh (p J_n − n J_p), F_n = −∂(ζ_n′δn − U)/∂x

p F_p = (e/μ_p) J_p + k_eh (n J_p − p J_n), F_p = −∂(ζ_p′δp + U)/∂x.

Since δn ≈ δp = δ at all times, and recombination removes carriers in pairs, the modulated currents must be equal: J_n = J_p = J. Divide the first equation by n and the second by p, using n − p = n0:

F_n = [e/(μ_n n) − k_eh n0/n] J

F_p = [e/(μ_p p) + k_eh n0/p] J.

On adding them, U drops out, and 1/p − 1/n = n0/(np). Hence

−(ζ_n′ + ζ_p′) ∂δ/∂x = [e/(μ_n n) + e/(μ_p p) + k_eh n0²/(np)] J.

Comparison with J = −D_a ∂δ/∂x gives

D_a = (ζ_n′ + ζ_p′) / [e/(μ_n n) + e/(μ_p p) + k_eh n0²/(np)].

The terms in the denominator add like resistors in series, because the same pair current passes through both gases. Holes are few and slow, so e/(μ_p p) dominates.

**Q.** Does this reduce to the ambipolar result I know for undoped wells?

**A.** Yes. With n0 = 0 we have n = p, and the mutual friction vanishes because the two gases move at the same velocity. For nondegenerate carriers ζ′ = k_BT/p for each, so

D_a = 2 (k_BT/e) μ_n μ_p/(μ_n + μ_p),

about twice the hole value if μ_p ≪ μ_n. In the opposite limit, p → 0 at fixed n0, multiplying numerator and denominator by p leaves

D_a → k_BT / (e/μ_p + k_eh n0).

This is a hole diffusing through an electron sea that rubs against it.

**Q.** Now the spin grating. Does the field vanish, or is it merely small?

**A.** To first order in the modulation it vanishes. Take δn_up = s/2, δn_down = −s/2 and δp = 0. The charge is zero, so U = 0. The electron currents are opposite, J_up = −J_down, and their drags on the holes cancel.

Each spin has half the density of states, hence stiffness 2ζ_n′ at density n/2. For spin up the left side of the force balance is (n/2)(−2ζ_n′) ∂(s/2)/∂x. On the right, friction with the other spin gives k_ee(n/2 + n/2)J_up, and friction with the resting holes gives k_eh p J_up. Therefore

−n ζ_n′ ∂(s/2)/∂x = (e/μ_n + k_ee n + k_eh p) J_up

D_s = n ζ_n′ / (e/μ_n + k_ee n + k_eh p).

Hole mobility is absent. The price is spin drag, k_ee n: opposite spins must pass through each other, which they need not do in the density grating. "Faster" is thus a condition, D_s > D_a, and not a theorem.

**Q.** Spin drag could spoil the argument, then. How large is it?

**A.** I estimate it from Born scattering between two Maxwellian gases with reduced mass M. If they drift at relative velocity u, the distribution of relative velocity v is, to first order, the Maxwellian times 1 + M v·u/k_BT. Averaging M v ν(v) over directions gives a factor 1/2, so

k = M² ⟨v²ν(v)⟩/(2k_BT).

Here ν is the momentum-loss rate per unit density of partners. The golden rule, with final-state density M/(2πħ²), gives

ν = (M/ħ³) ∫₀^2π (dθ/2π) (1 − cos θ) W(q)².

Let K = Mv/ħ. The transferred wave number is q = 2K sin(θ/2), so 1 − cos θ = q²/(2K²). On each half of the circle |dθ| = dq/√(K² − q²/4), and the two halves contribute equally:

v²ν = [1/(2πħM)] ∫₀^2K dq q²W²/√(K² − q²/4).

The thermal weight of K is 2aK exp(−aK²) dK, with a = ħ²/(2Mk_BT). Setting y² = K² − q²/4, so that K dK = y dy, turns the K integral into √(πa) exp(−aq²/4). Collecting factors,

k = [1/(4k_BT)] √(M/(2πk_BT)) ∫₀^∞ dq q² W(q)² exp(−ħ²q²/(8Mk_BT)).

In this integral q is a collision wave number, not that of the grating. For W I use the statically screened interaction

W = (e²/2ε) F/(q + κF), κ = (e²/2ε)(1/ζ_n′ + 1/ζ_p′),

where F(q) is the average of exp(−q|z − z′|) over the lowest state of a hard-walled well.

**Q.** Put numbers in.

**A.** Take an 8 nm GaAs well at 300 K with relative permittivity 12.9, in-plane masses 0.067 (electron) and 0.20 (hole) free-electron masses, n0 = 2×10¹¹ cm⁻², p = 2×10¹⁰ cm⁻², and mobilities of 5000 and 300 cm²/Vs. These are rough typical values.

The stiffness formula gives nζ_n′ = 29.98 meV, so without any drag electrons would diffuse at 5000 × 0.02998 = 150 cm²/s. Numerical integration for k gives spin drag equal to 0.429 of the lattice friction, and drag from the holes equal to 0.059. Thus

D_s = 149.9/(1 + 0.429 + 0.059) ≈ 101 cm²/s.

For the density grating pζ_p′ = 25.97 meV, and p(ζ_n′ + ζ_p′) = 25.97 + 29.98 × 0.2/2.2 = 28.70 meV. Hole-lattice friction is 96.4 % of the series resistance, electron-hole friction 3.1 % and electron-lattice friction 0.5 %. Hence

D_a = 300 × 0.02870 × 0.964 ≈ 8.3 cm²/s.

The ratio is about 12.

**Q.** You imposed neutrality. What if you let the charges decide?

**A.** I solved the nonlinear equations for the three fluids numerically, with 32 points per 4 µm period and the potential computed from the actual charge. The decay gave 100.4 cm²/s for spin and 8.25 cm²/s for density, within 1 % of the formulas. Both values are about 0.3 % low because of the coarse grid; converged, they are 100.7 and 8.28 cm²/s. With the electric interaction between the gratings' charges switched off and friction kept, the electron-density grating was no longer a single exponential: a fit between 1 and 15 ps gave about 148 cm²/s, and the fast mode of the linearized equations has 142 cm²/s. So the field is what holds it back.

The charge that remains can be estimated. The electron equation says ζ_n′δ − U = D_a R_e δ, with R_e = (e/μ_n − k_eh n0)/n. Therefore

(δp − δn)/δp ≈ (ζ_n′ − D_a R_e)/V_q,

which is 3.0 % here; the eigenvector of the linearized three-fluid equations gives 2.9 %. The charge-relaxation time of these friction-only equations is 0.85 ps. That is not long against the electron momentum time mμ_n/e = 0.19 ps, so inertia matters for this fast mode: including it gives about 0.6 ps at 4 µm and a damped plasma oscillation at 2 µm. Either way it is far shorter than the life of either grating. These figures assume a uniform dielectric around the well over the distance 1/q ≈ 640 nm. A free surface 100 nm away strengthens V_q and lowers the charge to 1.8 %. A metal gate 100 nm away weakens it: the charge rises to 10 % and the friction-only relaxation time to 2.9 ps, while the density diffusivity moves only from 8.28 to 8.22 cm²/s.

**Q.** What would I see in the decay curves?

**A.** The lifetimes add to diffusion:

spin rate = D_s q² + 1/τ_s, density rate = D_a q² + 1/τ_r.

These are rates of the grating amplitude. Diffracted power goes as the amplitude squared, so it decays twice as fast and its slope against q² is 2D; halve such rates before comparing. The rates also hold n and p fixed, although p decays on the scale of τ_r and D_a tends to 7.5 cm²/s as p → 0. Letting p decay shifts the times below by up to about 2 %. With both lifetimes set to 1 ns, the linearized equations give these 1/e times of the amplitude:

- period 2 µm: spin 10 ps, density 109 ps
- period 4 µm: spin 39 ps, density 329 ps
- period 8 µm: spin 139 ps, density 662 ps

The contrast shrinks at long periods because the lifetimes, equal here, take over. One decay time is therefore not a diffusion constant; use the slope against q². Between 4 and 2 µm, q² rises by 7.40×10⁸ cm⁻² and the density rate by 1/(109.3 ps) − 1/(328.7 ps) = 6.11×10⁹ s⁻¹, which returns 8.25 cm²/s. This lies slightly below D_a = 8.30 cm²/s because neutrality is less perfect at short periods: the diffusive part of the rate divided by q² is 8.28 cm²/s at 4 µm and 8.26 cm²/s at 2 µm.

**Q.** When would the density grating win?

**A.** When the holes are mobile enough, or spin drag is strong enough. Setting D_a = D_s and solving for the hole mobility gives

1/μ_p* = (p/e) [(ζ_n′ + ζ_p′)/D_s − e/(μ_n n) − k_eh n0²/(np)].

With everything else fixed, μ_p* ≈ 6200 cm²/Vs, some twenty times the assumed value. Alternatively, k_ee alone could grow, with k_eh and the holes unchanged. (If k_ee and k_eh grow by a common factor, D_a falls too and D_s/D_a levels off at 1.14, so the density grating never wins.) The total drag on the spin current would then have to exceed about 17 times the lattice friction, since 149.9/8.3 ≈ 18. It is 0.49 here.

**Q.** How close is this to a real well?

**A.** The least certain input is the hole mobility, and D_a follows it almost proportionally. In a hard-walled (110) well the heavy-hole mass along the growth axis is about 0.67 free-electron masses, which gives the second hole level a Boltzmann factor of 0.36, so 300 cm²/Vs must stand for an average over subbands. The in-plane mass 0.20 is likewise an average: the lowest subband is anisotropic and nonparabolic, with a mass of 0.10 to 0.15 near k = 0 that rises at larger k. Several other corrections are modest. Singly they change the spin drag by up to 20 to 30 % and D_s by up to about 10 %. If the factors in the first four items are simply multiplied in all combinations, k_ee spans 0.6 to 1.3 times its value and D_s spans 85 to 116 cm²/s:

- Repeating the scattering sum with Fermi occupations, so that filled final states are blocked, multiplies k_ee by 0.75 and raises D_s to 109 cm²/s.
- The screening is not really static. Frequency-dependent (RPA) screening raises the Fermi-occupied k_ee by about 22 %, which brings D_s back to about 104 cm²/s. Using the high-frequency permittivity 10.9 instead of 12.9 in the Maxwellian formula raises k by 29 % and gives 92 cm²/s.
- The Born approximation overestimates the scattering. Exact phase shifts for the same W multiply k_ee by about 0.79 and k_eh by about 0.74, which alone gives D_s ≈ 109 cm²/s.
- Exchange between like spins lowers their stiffness from 2ζ_n′ to 2ζ_n′ − ⟨W⟩. Averaging W over randomly drawn pairs of thermal momenta gives a reduction of about 8 % (about 11 % with the unscreened interaction), and D_s falls in proportion.
- The electron mean free path is about 70 nm, so q times the path is 0.11 at 4 µm. Diffusion is a fair description there, but it fails when this product approaches one.
- Real barriers are finite. With barrier heights of 243 meV for electrons and 131 meV for holes, roughly those of Al₀.₃Ga₀.₇As, the wider wave functions multiply k_ee by 0.83 and k_eh by 0.87, which alone gives D_s ≈ 106 cm²/s, and the Boltzmann factor of the second hole level rises to about 0.48.
- The screened attraction W still binds an electron-hole pair, by about 3.5 meV. A rough mass-action estimate puts about one hole in ten in such pairs, which the three-fluid model leaves out.

The orientation of the well matters more. I have assumed a symmetric (110) well, whose spin-orbit field points along the growth axis and leaves the normal spin component alone. Such a well absorbs light polarized along [001] and along [1-10] differently, so the crossed beams should be polarized along these axes. At 45° to them the heavy-hole transition of a hard-walled well also writes a density grating, with about 8 % contrast. In the common (001) wells the field lies in the plane. Spins then precess as they diffuse, the normal and in-plane components mix, and the spin lifetime is usually much shorter than 1 ns. A single exponential with rate D_s q² + 1/τ_s need not fit, and the numbers above do not cover that case.

**Q.** Once the holes have recombined, is my spin signal gone too?

**A.** Recombination alone does not remove it in a doped well. Let unpolarized holes recombine equally with both spins, with coefficient B, and leave out diffusion and other spin relaxation. Then ds/dt = −Bps and dn/dt = −Bpn, so s/n stays constant while n falls from n0 + p to n0. The surviving fraction is

n0/(n0 + p) = 2.0/2.2 = 91 %.

Recombination thus takes little of the spin. Whether any is left to see depends on what was left out: with τ_s = τ_r = 1 ns, uniform spin is down to about 8 % when the holes have fallen to a tenth, and a 4 µm spin grating has diffused away long before.
